# Why a p-n step reflects in bilayer graphene and transmits in monolayer: a numerical check

```python
"""Normal incidence on a p-n step: monolayer graphene transmits, gapless bilayer reflects.

Result under test (ky = 0, 0 < E < U0): monolayer T = 1; two-band bilayer T = 0 with
reflection amplitude r = (k - i kappa)/(k + i kappa).
Symbols: E energy, U0 step height, ky wave number along the step, p across it,
HV = hbar*v, G1 = interlayer coupling, C2 = hbar^2/2m = HV^2/G1,
k = sqrt(E/C2), kappa = q = sqrt((U0-E)/C2), s = q/k, u = interlayer bias,
v3, v4 = skew hopping velocities divided by v, theta = crystal angle of the normal.
Energies in eV, lengths in nm, times in fs.
The solver matches all propagating and evanescent modes at once.
Bilayer values not labelled four-band come from the two-band model. All four bands
shift the density, decay length, reflection phase and nonzero transmissions:
at 20 deg, the angle now being set by the four-band wave number, the sharp step
transmits 0.29 instead of 0.24.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

HBAR = const.hbar / const.e * 1e15
V_MS = 1.0e6
HV = const.hbar * V_MS / const.e * 1e9
G1 = 0.4
C2 = HV**2 / G1
E0, U0 = 0.040, 0.100
I2 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1, -1]).astype(complex)


# Each model returns a function U -> wave-number matrix K (dy/dx = i K y)
# and the flux matrix J (current = y^dagger J y).
def monolayer(E, ky):
    return (lambda U: SX @ ((E - U) / HV * I2 - ky * SY)), HV * SX


def bilayer(E, ky, u=0.0):
    def K(U):
        low = ky**2 * I2 - SX @ ((E - U) * I2 - u / 2 * SZ) / C2
        return np.block([[0 * I2, I2], [low, -2j * ky * SZ]])
    return K, -C2 * np.block([[2 * ky * SY, SX], [SX, 0 * I2]])


def h_four(p, ky, u=0.0, v3=0.0, v4=0.0, theta=0.0):
    """Four-band bilayer Hamiltonian, basis A1, B1, A2, B2."""
    w = HV * (p + 1j * ky) * np.exp(1j * theta)
    c = np.conj(w)
    return np.array([[u / 2, c, -v4 * c, v3 * w],
                     [w, u / 2, G1, -v4 * c],
                     [-v4 * w, G1, -u / 2, c],
                     [v3 * c, -v4 * w, w, -u / 2]], complex)


def fourband(E, ky, **par):
    base = h_four(0, ky, **par)
    J = h_four(1, ky, **par) - base
    return (lambda U: np.linalg.solve(J, (E - U) * np.eye(4) - base)), J


def modes(K, J):
    """Modes, their flux (zero if evanescent), and whether they go or decay right."""
    p, Y = np.linalg.eig(K)
    flux = np.real(np.einsum('ai,ab,bi->i', Y.conj(), J, Y))
    running = np.abs(p.imag) < 1e-7 * np.abs(p).max()
    return Y, np.where(running, flux, 0.0), np.where(running, flux > 0, p.imag > 0)


def scatter(model, U_right, layers=()):
    """Transmission from U = 0 into U_right through layers (U, thickness)."""
    K, J = model
    YL, fL, toR = modes(K(0.0), J)
    YR, fR, outR = modes(K(U_right), J)
    n, m = len(fL), len(layers)
    incoming = np.where(toR & (fL > 0))[0]
    assert len(incoming) == 1 and toR.sum() == n // 2 and outR.sum() == n // 2
    inc = YL[:, incoming[0]]
    A = np.zeros((n * (m + 2), n * (m + 2)), complex)
    rhs = np.zeros(n * (m + 2), complex)
    first = n * (m + 1)
    A[:n, :n] = np.eye(n)
    A[:n, first:first + n // 2] = -YL[:, ~toR]
    rhs[:n] = inc
    for j, (U, d) in enumerate(layers):
        row = n * (j + 1)
        A[row:row + n, row:row + n] = np.eye(n)
        A[row:row + n, row - n:row] = -expm(1j * K(U) * d)
    A[first:, first - n:first] = np.eye(n)
    A[first:, first + n // 2:] = -YR[:, outR]
    sol = np.linalg.solve(A, rhs)
    f_in = fL[incoming[0]]
    R = np.sum(np.abs(sol[first:first + n // 2])**2 * -fL[~toR]) / f_in
    T = np.sum(np.abs(sol[first + n // 2:])**2 * fR[outR]) / f_in
    assert abs(R + T - 1) < 1e-7
    amp = np.vdot(inc[:2], sol[:2]) / np.vdot(inc[:2], inc[:2])
    return T, R, amp


def tanh_layers(width, d, reach=6):
    count = int(round(2 * reach * width / d))
    x = -reach * width + (np.arange(count) + 0.5) * d
    return [(U0 / 2 * (1 + np.tanh(t / width)), d) for t in x]


def packet_transmission(kind, kx, ky, width, spread):
    """Evolve a wave packet with the Hamiltonian itself; return share at x > 0."""
    N, L, dt, start = 1024, 1600.0, 0.4, -350.0
    x = (np.arange(N) - N // 2) * L / N
    k = 2 * np.pi * np.fft.fftfreq(N, L / N)
    if kind == 'mono':
        h = HV * (k - 1j * ky)
        speed = HV / HBAR * kx / np.hypot(kx, ky)
    else:
        h = -C2 * (k - 1j * ky)**2
        speed = 2 * C2 * kx / HBAR
    size = np.abs(h)
    unit = h / np.maximum(size, 1e-300)
    env = np.exp(-(k - kx)**2 / (4 * spread**2) - 1j * k * (start - x[0]))
    psi = np.fft.ifft(np.array([env, env * unit.conj()]), axis=1)
    half = np.exp(-0.5j * dt / HBAR * U0 / 2 * (1 + np.tanh(x / width)))
    co, si = np.cos(size * dt / HBAR), -1j * np.sin(size * dt / HBAR)
    for _ in range(int(2 * abs(start) / speed / dt)):
        a, b = np.fft.fft(psi * half, axis=1)
        psi = np.fft.ifft(np.array([co * a + si * unit * b,
                                    co * b + si * unit.conj() * a]), axis=1) * half
    prob = np.sum(np.abs(psi)**2, axis=0)
    return prob[x > 0].sum() / prob.sum()


def show(label, value, unit='', fmt='.4g'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


k, q = np.sqrt(E0 / C2), np.sqrt((U0 - E0) / C2)
s = q / k
k_mono = E0 / HV
show('velocity v (rough)', V_MS, 'm/s')
show('interlayer coupling gamma1 (rough)', G1, 'eV')
show('carrier energy E', E0 * 1e3, 'meV')
show('step height U0', U0 * 1e3, 'meV')
show('hbar v', HV, 'eV nm')
show('bilayer mass', G1 * const.e / (2 * V_MS**2) / const.m_e, 'electron masses')
show('bilayer hbar^2/2m', C2, 'eV nm^2')
show('bilayer k on n side', k, '1/nm')
show('bilayer kappa = q on p side', q, '1/nm')
show('ratio s = q/k', s)
show('bilayer density for Fermi energy E', k**2 / np.pi * 1e14, 'cm^-2')
show('monolayer k on n side', k_mono, '1/nm')


# Pseudospin of right-movers on the two sides, from the modes themselves.
def right_mover(model, U):
    K, J = model
    Y, f, _ = modes(K(U), J)
    spin = Y[:2, np.argmax(f)]
    return spin / np.linalg.norm(spin)


for name, model, expected in (('monolayer', monolayer(E0, 0.0), 1),
                              ('bilayer', bilayer(E0, 0.0), 0)):
    a, b = right_mover(model, 0.0), right_mover(model, U0)
    overlap = abs(np.vdot(a, b))**2
    assert abs(overlap - expected) < 1e-10
    show(f'{name} sigma_x of right-mover, n side', np.vdot(a, SX @ a).real, '', '.3f')
    show(f'{name} sigma_x of right-mover, p side', np.vdot(b, SX @ b).real, '', '.3f')
    show(f'{name} squared pseudospin overlap', overlap, '', '.3f')

# Sharp and smooth steps at normal incidence, several heights.
for height in (0.06, 0.1, 0.25):
    assert abs(scatter(monolayer(E0, 0.0), height)[0] - 1) < 1e-10
    assert scatter(bilayer(E0, 0.0), height)[0] < 1e-18
W = 10.0
smooth = tanh_layers(W, 1.0)
T_mono_smooth = scatter(monolayer(E0, 0.0), U0, smooth)[0]
T_bi_smooth = scatter(bilayer(E0, 0.0), U0, smooth)[0]
assert abs(T_mono_smooth - 1) < 1e-9 and T_bi_smooth < 1e-18
T_bi, R_bi, amp = scatter(bilayer(E0, 0.0), U0)
assert abs(amp - 2 * k / (k + 1j * q)) < 1e-9
assert abs(np.angle(amp - 1) + 2 * np.arctan(q / k)) < 1e-9
show('monolayer T, sharp, 0 deg', scatter(monolayer(E0, 0.0), U0)[0], '', '.6f')
show('bilayer R, sharp, 0 deg', R_bi, '', '.6f')
show('bilayer T, sharp, 0 deg (rounding level)', T_bi, '', '.0e')
show('interface amplitude, real part', amp.real)
show('interface amplitude, imaginary part', amp.imag)
show('reflection phase', np.degrees(np.angle(amp - 1)), 'deg')
show('penetration depth 1/(2 kappa) of density', 1 / (2 * q), 'nm')

# Wave packets evolved in time against mode matching, step tanh(x / 4 nm).
spread = 1 / 120.0
assert packet_transmission('mono', k_mono, 0.0, 4.0, spread) > 1 - 1e-5
assert packet_transmission('bi', k, 0.0, 4.0, spread) < 1e-5
kx, ky = k * np.cos(np.radians(20)), k * np.sin(np.radians(20))
T_packet = packet_transmission('bi', kx, ky, 4.0, spread)
nodes, weights = np.polynomial.hermite.hermgauss(5)
short = tanh_layers(4.0, 0.5)
T_match = sum(w * scatter(bilayer(C2 * (p**2 + ky**2), ky), U0, short)[0]
              for w, p in zip(weights, kx + np.sqrt(2) * spread * nodes))
T_match /= weights.sum()
assert abs(T_packet - T_match) < 5e-3
show('bilayer packet T, 20 deg, 4 nm tanh step', T_packet)
show('same from mode matching', T_match)

# Oblique incidence.
for height in (0.06, 0.1, 0.25):
    ratio = np.sqrt((height - E0) / E0)
    phi = 0.004
    T = scatter(bilayer(E0, k * np.sin(phi)), height)[0]
    assert abs(T * ratio / (4 * phi**2) - 1) < 2e-3
for deg in (5, 20):
    sine = np.sin(np.radians(deg))
    show(f'monolayer T, sharp, {deg} deg', scatter(monolayer(E0, k_mono * sine), U0)[0])
    show(f'bilayer T, sharp, {deg} deg', scatter(bilayer(E0, k * sine), U0)[0])
    T_s = scatter(bilayer(E0, k * sine), U0, smooth)[0]
    show(f'bilayer T, smooth tanh(x/10 nm), {deg} deg', T_s)
show('small-angle formula 4 phi^2/s at 5 deg', 4 * np.radians(5)**2 / s)
T_fine = scatter(bilayer(E0, k * sine), U0, tanh_layers(W, 0.5))[0]
assert abs(T_fine - T_s) < 2e-3
show('mesh shift of smooth T at 20 deg, 1 to 0.5 nm', T_fine - T_s, '', '.1e')

# Finite p region.
D = 20.0
T_bar = scatter(bilayer(E0, 0.0), 0.0, [(U0, 1.0)] * int(D))[0]
T_formula = 1 / (1 + ((k**2 + q**2) / (2 * k * q) * np.sinh(q * D))**2)
assert abs(T_bar / T_formula - 1) < 1e-6
show('bilayer T through 20 nm p region, 0 deg', T_bar)

# Interlayer bias, here equal on both sides, opens a gap and mixes the two channels.
for height in (0.06, 0.1, 0.25):
    ratio, small = np.sqrt((height - E0) / E0), 2e-4
    T = scatter(bilayer(E0, 0.0, small), height)[0]
    law = (small / (2 * E0))**2 * (1 + ratio)**2 / ratio**3
    assert abs(T / law - 1) < 2e-3
u = 0.010
show('interlayer bias u (rough)', u * 1e3, 'meV')
show('bilayer T with bias, two-band, 0 deg', scatter(bilayer(E0, 0.0, u), U0)[0])
show('bias formula', (u / (2 * E0))**2 * (1 + s)**2 / s**3)
show('bilayer T with bias, four-band, 0 deg', scatter(fourband(E0, 0.0, u=u), U0)[0])

# Four bands: exchange symmetry, split-off band, skew hopping.
swap = np.eye(4)[::-1]
skew = dict(v3=0.1, v4=0.05)
H = h_four(0.3, 0.0, **skew)
assert np.allclose(swap @ H @ swap, H)
H_bias = h_four(0.3, 0.0, u=u)
assert not np.allclose(swap @ H_bias @ swap, H_bias)
T_four = scatter(fourband(E0, 0.0), U0)[0]
T_skew0 = scatter(fourband(E0, 0.0, **skew), U0)[0]
assert T_four < 1e-18 and T_skew0 < 1e-18
assert scatter(fourband(E0, 0.0), E0 + 0.97 * G1)[0] < 1e-18
high = 0.6
T_split = scatter(fourband(E0, 0.0), high)[0]
za = np.sqrt(E0 / (E0 + G1))
zb = np.sqrt((high - E0) / (high - E0 - G1))
assert abs(T_split - 4 * za * zb / (za + zb)**2) < 1e-9
show('four-band T, 0 deg (rounding level)', T_four, '', '.0e')
show('four-band T for a sharp 600 meV step, 0 deg', T_split)
Es, Us, v3s = 2e-4, 5e-4, 2e-4
T_weak = scatter(fourband(Es, 0.0, v3=v3s, theta=np.pi / 6), Us)[0]
law = 4 * (v3s * G1 / (2 * HV))**2 * C2 / np.sqrt(Es * (Us - Es))
assert abs(T_weak / law - 1) < 0.02
T_skew30 = scatter(fourband(E0, 0.0, theta=np.pi / 6, **skew), U0)[0]
show('skew velocity ratio v3/v (rough)', skew['v3'])
show('skew velocity ratio v4/v (rough)', skew['v4'])
show('four-band T with skew hopping, theta 0 (rounding)', T_skew0, '', '.0e')
show('four-band T with skew hopping, theta 30 deg', T_skew30)
show('skew-hopping formula', 4 * (skew['v3'] * G1 / (2 * HV))**2 / (k * q))

# Temperature, and lattice warping of the monolayer.
for temp in (4.0, 300.0):
    x = (U0 - E0) * const.e / (const.k * temp)
    show(f'thermal weight above the step at {temp:.0f} K', np.exp(-x) / (1 + np.exp(-x)),
         '', '.2g')
lattice = 0.246
warp = lattice * (U0 - E0) / HV / (4 * np.sqrt(3))
show('monolayer warping, squared relative size', warp**2, '', '.1e')
print('no test failed')
```

Printed output:

```
velocity v (rough): 1e+06 m/s
interlayer coupling gamma1 (rough): 0.4 eV
carrier energy E: 40 meV
step height U0: 100 meV
hbar v: 0.6582 eV nm
bilayer mass: 0.03518 electron masses
bilayer hbar^2/2m: 1.083 eV nm^2
bilayer k on n side: 0.1922 1/nm
bilayer kappa = q on p side: 0.2354 1/nm
ratio s = q/k: 1.225
bilayer density for Fermi energy E: 1.176e+12 cm^-2
monolayer k on n side: 0.06077 1/nm
monolayer sigma_x of right-mover, n side: 1.000
monolayer sigma_x of right-mover, p side: 1.000
monolayer squared pseudospin overlap: 1.000
bilayer sigma_x of right-mover, n side: -1.000
bilayer sigma_x of right-mover, p side: 1.000
bilayer squared pseudospin overlap: 0.000
monolayer T, sharp, 0 deg: 1.000000
bilayer R, sharp, 0 deg: 1.000000
bilayer T, sharp, 0 deg (rounding level): 2e-30
interface amplitude, real part: 0.8
interface amplitude, imaginary part: -0.9798
reflection phase: -101.5 deg
penetration depth 1/(2 kappa) of density: 2.124 nm
bilayer packet T, 20 deg, 4 nm tanh step: 0.2838
same from mode matching: 0.2839
monolayer T, sharp, 5 deg: 0.9947
bilayer T, sharp, 5 deg: 0.02405
bilayer T, smooth tanh(x/10 nm), 5 deg: 0.04323
monolayer T, sharp, 20 deg: 0.9182
bilayer T, sharp, 20 deg: 0.243
bilayer T, smooth tanh(x/10 nm), 20 deg: 0.3845
small-angle formula 4 phi^2/s at 5 deg: 0.02487
mesh shift of smooth T at 20 deg, 1 to 0.5 nm: -7.3e-05
bilayer T through 20 nm p region, 0 deg: 0.000313
interlayer bias u (rough): 10 meV
bilayer T with bias, two-band, 0 deg: 0.04168
bias formula: 0.0421
bilayer T with bias, four-band, 0 deg: 0.04114
four-band T, 0 deg (rounding level): 3e-31
four-band T for a sharp 600 meV step, 0 deg: 0.4781
skew velocity ratio v3/v (rough): 0.1
skew velocity ratio v4/v (rough): 0.05
four-band T with skew hopping, theta 0 (rounding): 4e-31
four-band T with skew hopping, theta 30 deg: 0.06824
skew-hopping formula: 0.08165
thermal weight above the step at 4 K: 2.5e-76
thermal weight above the step at 300 K: 0.089
monolayer warping, squared relative size: 1.0e-05
no test failed
```
